\section*{Lucky-electron gate current: two routes to one formula}

\subsection*{The question and its conventions}

A floating-gate memory cell is programmed here by channel electrons that cross the oxide barrier near the drain. The task is to find the ratio of gate current $I_G$ to drain current $I_D$. Cover the text below each \textbf{Predict} prompt, write down your own next step, then read on.

Let $x\ge 0$ be the distance from the field peak at the drain end, measured toward the source. Electrons travel toward smaller $x$. The magnitude of the field along the channel is
\begin{equation}
E(x)=E_m e^{-x/l}. \label{field}
\end{equation}
Kinetic energy $\Phi$ and barrier height $\phi_b$ are energies divided by the elementary charge, so both are in volts. The model rests on these premises.
\begin{enumerate}
\item Energy-losing collisions occur at random with mean free path $\lambda$, and each leaves the electron with no kinetic energy.
\item Between such collisions an electron gains $\Phi=Ed$ over a distance $d$, with $E$ taken at the point where the electron is examined.
\item Redirecting collisions occur independently, $dx/\lambda_r$ of them per electron in a length $dx$. They keep the energy and make every direction equally likely.
\item The band is parabolic and isotropic. An electron moving at angle $\theta$ to the interface normal then has normal energy $\Phi\cos^2\theta$, and it clears the barrier if it moves toward the interface with $\Phi\cos^2\theta\ge\phi_b$.
\item A fraction $P_{ox}$, the same for all clearing electrons, completes the trip to the gate.
\item The loss of electrons to the gate leaves $I_D$ constant along the channel.
\end{enumerate}
The barrier and the field enter together through
\begin{equation}
a=\frac{\phi_b}{\lambda E},\qquad a_m=\frac{\phi_b}{\lambda E_m}. \label{adef}
\end{equation}
The result to be derived is
\begin{equation}
\frac{I_G}{I_D}\simeq\frac{l}{4\lambda_r}\left(\frac{\lambda E_m}{\phi_b}\right)^2P_{ox}\,
\exp\!\left(-\frac{\phi_b}{\lambda E_m}\right), \label{target}
\end{equation}
where $\simeq$ means that the ratio of the two sides tends to 1 as $a_m\to\infty$.

\subsection*{Route 1: follow the free path, then add up the channel}

\textbf{Step 1: energy at a redirection.} Look back from a redirection to the last energy-losing collision. For random collisions, this distance lies between $d$ and $d+dd$ with probability $e^{-d/\lambda}\,dd/\lambda$.

\textbf{Predict:} what is the probability distribution of the energy $\Phi$?

Substituting $d=\Phi/E$ gives
\begin{equation}
\frac{1}{\lambda E}\,e^{-\Phi/(\lambda E)}\,d\Phi .
\end{equation}

\textbf{Step 2: direction.} An electron with $\Phi\ge\phi_b$ clears the barrier if its new direction lies inside a cone about the normal, with half-angle $\theta_c$ set by $\cos\theta_c=\sqrt{\phi_b/\Phi}$.

\textbf{Predict:} what fraction of all directions is this? Check your answer at $\Phi=\phi_b$ and at $\Phi\to\infty$.

The solid angle of the cone divided by $4\pi$ is
\begin{equation}
\frac12\int_0^{\theta_c}\sin\theta\,d\theta
=\frac12\left(1-\sqrt{\frac{\phi_b}{\Phi}}\right). \label{cone}
\end{equation}
It vanishes at threshold and tends to one half at high energy, because half of all directions point away from the interface.

\textbf{Step 3: combine.} The probability that one redirection sends an electron over the barrier is
\begin{equation}
P(E)=\int_{\phi_b}^{\infty}\frac12\left(1-\sqrt{\frac{\phi_b}{\Phi}}\right)
e^{-\Phi/(\lambda E)}\,\frac{d\Phi}{\lambda E}.
\end{equation}
With $\Phi=\phi_b(1+u)$ this becomes
\begin{equation}
P=\frac a2\,e^{-a}\int_0^\infty\left(1-\frac1{\sqrt{1+u}}\right)e^{-au}\,du. \label{Pu}
\end{equation}

\textbf{Predict:} for large $a$, which values of $u$ matter, and what replaces the bracket there?

The factor $e^{-au}$ selects small $u$, where the bracket begins as $u/2$. Taylor's theorem with remainder gives, for every $u\ge0$,
\begin{equation}
\frac u2-\frac{3u^2}{8}\;\le\;1-\frac1{\sqrt{1+u}}\;\le\;\frac u2 .
\end{equation}
Since $\int_0^\infty u\,e^{-au}du=1/a^2$ and $\int_0^\infty u^2e^{-au}du=2/a^3$,
\begin{equation}
\frac{e^{-a}}{4a}\left(1-\frac{3}{2a}\right)\le P\le\frac{e^{-a}}{4a}. \label{Pbounds}
\end{equation}
The leading form is therefore
\begin{equation}
P(E)\simeq\frac{\lambda E}{4\phi_b}\exp\!\left(-\frac{\phi_b}{\lambda E}\right).
\end{equation}
One factor $\frac12$ comes from the solid angle. The other comes from the square root, through the slope of the cone fraction at threshold.

\textbf{Step 4: add up the channel.} Each electron undergoes $dx/\lambda_r$ redirections in $dx$, so
\begin{equation}
\frac{I_G}{I_D}=P_{ox}\int_0^\infty P\bigl(E(x)\bigr)\frac{dx}{\lambda_r}. \label{sumx}
\end{equation}

\textbf{Predict:} which variable makes this integral simple?

Use $a$ itself. From (\ref{field}) and (\ref{adef}), $a=a_me^{x/l}$ and $dx=l\,da/a$. Hence
\begin{equation}
\frac{I_G}{I_D}=\frac{l\,P_{ox}}{\lambda_r}\,J(a_m),\qquad
J(a_m)=\int_{a_m}^{\infty}\frac{P}{a}\,da. \label{J1}
\end{equation}
The upper bound in (\ref{Pbounds}) gives
\begin{equation}
J(a_m)\le\frac14\int_{a_m}^\infty\frac{e^{-a}}{a^2}\,da\le\frac{e^{-a_m}}{4a_m^2}.
\end{equation}
For the lower bound, integrate by parts:
\begin{equation}
\int_{a_m}^\infty\frac{e^{-a}}{a^2}\,da=\frac{e^{-a_m}}{a_m^2}
-2\int_{a_m}^\infty\frac{e^{-a}}{a^3}\,da .
\end{equation}
The last integral is at most $e^{-a_m}/a_m^3$. It enters $J$ once through this step and once through the correction in (\ref{Pbounds}). Together,
\begin{equation}
\frac{e^{-a_m}}{4a_m^2}\left(1-\frac{7}{2a_m}\right)\le J(a_m)\le\frac{e^{-a_m}}{4a_m^2}. \label{Jbounds}
\end{equation}
Both sides approach $e^{-a_m}/(4a_m^2)$ in ratio as $a_m\to\infty$. Inserting this in (\ref{J1}) yields (\ref{target}).

\subsection*{Route 2: balance the energy population, then raise the barrier}

This route uses neither a distribution of path lengths nor the local probability $P(E)$. It starts from a population balance, fixes the direction first, and ends with a differential equation.

\textbf{Step 1: population above an energy.} Let $S(\Phi)$ be the fraction of electrons at a given place with kinetic energy above $\Phi$. The density in energy is then $-dS/d\Phi$. While the electrons advance by $ds$, each gains $E\,ds$, and a fraction $ds/\lambda$ of them drops to zero energy.

\textbf{Predict:} what two flows must cancel if $S$ is stationary?

Electrons rising through the level $\Phi$ replace those lost from above it:
\begin{equation}
-E\,\frac{dS}{d\Phi}=\frac{S}{\lambda},\qquad S(0)=1
\quad\Longrightarrow\quad S=e^{-\Phi/(\lambda E)}. \label{balance}
\end{equation}

\textbf{Step 2: fix the direction.} Let $\mu=\cos\theta$. Equally likely directions make $\mu$ uniform on $[-1,1]$, with density $\frac12$. An electron sent off at a given $\mu>0$ clears the barrier if $\Phi\ge\phi_b/\mu^2$. By (\ref{balance}) the fraction that does so is $e^{-a/\mu^2}$.

\textbf{Step 3: sum over the channel at fixed direction.} With $z=(a_m/\mu^2)\,e^{x/l}$,
\begin{equation}
\int_0^\infty \exp\!\left(-\frac{a_m}{\mu^2}e^{x/l}\right)\frac{dx}{\lambda_r}
=\frac{l}{\lambda_r}\int_{a_m/\mu^2}^\infty\frac{e^{-z}}{z}\,dz
=\frac{l}{\lambda_r}\,E_1\!\left(\frac{a_m}{\mu^2}\right),
\end{equation}
where $E_1$ is the exponential integral defined by the middle expression. Averaging over direction gives
\begin{equation}
\frac{I_G}{I_D}=\frac{l\,P_{ox}}{\lambda_r}\,J(a_m),\qquad
J(a)=\frac12\int_0^1E_1\!\left(\frac{a}{\mu^2}\right)d\mu. \label{J2}
\end{equation}

\textbf{Step 4: raise the barrier.} At fixed field, a relative change of $\phi_b$ is an equal relative change of $a$. The operator that measures the response is $D=a\,d/da$.

\textbf{Predict:} what does $D$ do to $E_1(a/\mu^2)$, and what does a second $D$ do?

The first gives $-e^{-a/\mu^2}$ and the second gives $(a/\mu^2)e^{-a/\mu^2}$. The special function has gone. With $t=1/\mu$,
\begin{equation}
D^2J=\frac a2\int_1^\infty e^{-at^2}dt
=\frac{\sqrt{\pi a}}{4}\,\mathrm{erfc}\sqrt a. \label{ode}
\end{equation}
A solution that vanishes as $a\to\infty$ is
\begin{equation}
J(a)=\frac12E_1(a)-e^{-a}+\sqrt{\pi a}\;\mathrm{erfc}\sqrt a, \label{closed}
\end{equation}
as applying $D$ twice confirms. Any other solution differs by $A+B\ln a$. Since (\ref{J2}) also vanishes at infinity, $A=B=0$ and (\ref{closed}) is the required $J$.

\textbf{Step 5: large barrier.} Substituting $t^2=1+v/a$ in (\ref{ode}) gives
\begin{equation}
D^2J=\frac{e^{-a}}4\int_0^\infty\frac{e^{-v}}{\sqrt{1+v/a}}\,dv,
\end{equation}
and the integral tends to 1 as $a\to\infty$. So $D^2J\simeq e^{-a}/4$.

\textbf{Predict:} which simple function $K(a)$ has the same leading $D^2K$?

Each $D$ acting on a decaying exponential brings down a factor $-a$ at leading order. That suggests dividing by $a^2$:
\begin{equation}
K=\frac{e^{-a}}{4a^2},\qquad
D^2K=\frac{e^{-a}}4\left(1+\frac3a+\frac4{a^2}\right). \label{K}
\end{equation}
The functions $J$, $K$, $DJ$ and $DK$ all vanish at infinity, while $DK$ and $D^2K$ have no zeros for $a>0$. L'H\^opital's rule, applied twice, then gives
\begin{equation}
\lim_{a\to\infty}\frac JK=\lim_{a\to\infty}\frac{DJ}{DK}
=\lim_{a\to\infty}\frac{D^2J}{D^2K}=1 .
\end{equation}
Putting $K(a_m)$ into (\ref{J2}) yields (\ref{target}) again.

\subsection*{What each route assumes}

Both routes use the six premises, the field (\ref{field}) continued to $x\to\infty$, and the limit of large $a_m$. They differ in what they add.

Route 1 assumes that the distance since the last energy loss has the exponential distribution of a random process. Converting this distance to energy by $\Phi=Ed$ treats the local field as uniform along the whole free path. Its asymptotic step rests on inequalities, so it also delivers the bounds (\ref{Jbounds}) at finite $a_m$.

Route 2 assumes a stationary energy population in the local field, with every energy loss returning the electron to $\Phi=0$. It sums over position before direction, which is allowed because the integrand is nowhere negative. Its limit alone gives no error bound, but its differential equation gives the closed form (\ref{closed}), which holds for every $a_m>0$ under the premises.

\subsection*{A cell with numbers}

Take a model EPROM cell with channel length $L=$ 1000 nm, drain voltage 7 V and $\lambda=$ 9.2 nm. The other parameters are assumed: $\phi_b=$ 3.2 V, $l=$ 100 nm, $\lambda_r=$ 60 nm, $P_{ox}=$ 0.1, and a channel potential of 2 V at the source side of the exponential field region. The potential drop across that region is $\int_0^\infty E\,dx=E_ml$, so $E_m=$ 5.00 × 10⁵ V/cm. Then $\lambda E_m=$ 0.460 V and $a_m=$ 6.96.

Formula (\ref{target}) gives $I_G/I_D=$ 8.20 × 10⁻⁷. For an assumed drain current of 0.0005 A, the gate current is 4.10 × 10⁻¹⁰ A.

\textbf{Predict:} will the closed form (\ref{closed}) give more or less?

Less, by the upper bound in (\ref{Jbounds}). It gives $I_G/I_D=$ 5.53 × 10⁻⁷, which is 0.674 times the leading formula. The lower bound allows no factor below 0.497.

Ending the channel at $x=L$ removes $J(a_L)$ from $J(a_m)$, with $a_L=a_me^{L/l}=$ 1.53 × 10⁵. By (\ref{Jbounds}) the removed part is at most $e^{-a_L}/(4a_L^2)$.

\textbf{Predict:} if $E_m$ rises by a small fraction, by how many times that fraction does $I_G/I_D$ rise at fixed $l$, $\lambda_r$ and $P_{ox}$?

Differentiating the logarithm of (\ref{target}) gives
\begin{equation}
\frac{d\ln(I_G/I_D)}{d\ln E_m}=2+a_m,
\end{equation}
which is 8.96 here. The exponential supplies $a_m$ and the prefactor supplies 2.

The last check concerns premise 2. In the local field at the peak, an electron needs a distance $\phi_b/E_m=$ 64.0 nm to reach the barrier energy. It actually comes from upstream, where (\ref{field}) is weaker. Its true distance $d$ satisfies
\begin{equation}
\phi_b=\int_0^dE\,dx=E_ml\left(1-e^{-d/l}\right)
\;\Longrightarrow\;
d=-l\ln\!\left(1-\frac{\phi_b}{E_ml}\right), \label{nonlocal}
\end{equation}
which is 102 nm. The chance of covering it without energy loss is 0.0158 times the local-field value. Because $-\ln(1-y)>y$ for $0<y<1$, the same reduction in sign occurs at every position and energy that can be reached. With the other premises kept, (\ref{target}) is therefore an upper bound on the current ratio in the field (\ref{field}).